\section*{Longitudinal-field repolarization of isotropic muonium, derived in two ways, part 2}

Muonium, a bound state of a positive muon and an electron, is formed promptly in its $1s$ state in a static field $\mathbf B=B\hat{\mathbf z}$. The muon spin is initially fully polarized along the field and the electron spin is unpolarized. We want the time average $\overline P$ of the muon polarization $P=\langle\sigma_z\rangle$, here from the energy levels alone.

The electron and muon spins $\mathbf S$ and $\mathbf I$ are dimensionless, $\sigma_z=2I_z$, and state labels give the electron spin first. With the isotropic hyperfine frequency $A>0$ and the positive ratios $\gamma_e$ and $\gamma_\mu$, which are frequencies per unit field without a factor $2\pi$, the Hamiltonian is
\begin{equation}
\frac Hh=A\,\mathbf S\cdot\mathbf I+\gamma_eBS_z-\gamma_\mu BI_z,
\qquad x=\frac B{B_0},\quad B_0=\frac A{\gamma_e+\gamma_\mu}.
\label{eq:H2}
\end{equation}
It conserves $M=S_z+I_z$. Its eigenstates $|n\rangle$ have energies $h\varepsilon_n$. The initial density matrix $\rho_0=\frac14(\mathbf 1+\sigma_z)$ gives
\begin{equation}
P(t)=\frac14\sum_{m,n}|\langle m|\sigma_z|n\rangle|^2
\cos[2\pi(\varepsilon_m-\varepsilon_n)t],
\label{eq:sum}
\end{equation}
where terms with unequal energies average to zero over a long time. For isotropic muonium only the diagonal terms remain, provided that the two $M=0$ levels never coincide, which is shown below:
\begin{equation}
\overline P=\frac14\sum_n m_n^2,\qquad
m_n=\langle n|\sigma_z|n\rangle .
\label{eq:squares}
\end{equation}

A first derivation followed the spin in time. It gave $\overline P=(1+2x^2)/[2(1+x^2)]$ and
\begin{equation}
P(t)=\frac12\left[1+\frac{x^2+\cos(2\pi\nu t)}{1+x^2}\right]
=\frac{1+2x^2+\cos(2\pi\nu t)}{2(1+x^2)} ,
\label{eq:Pt}
\end{equation}
with $\nu=A\sqrt{1+x^2}$ and the lowest value
\begin{equation}
P_{\min}=\frac{x^2}{1+x^2}.
\label{eq:min}
\end{equation}
Muon decay with lifetime $\tau$ weights an oscillation of angular frequency $\omega$ by
\begin{equation}
\int_0^\infty\frac{e^{-t/\tau}}{\tau}\cos\omega t\,dt
=\operatorname{Re}\frac{1}{1-i\omega\tau}
=\frac{1}{1+\omega^2\tau^2}.
\label{eq:life}
\end{equation}

The coupling itself follows from the contact formula
\begin{equation}
H_{\rm hf}=hA\,\mathbf S\cdot\mathbf I,\qquad
hA=\frac{2\mu_0}{3}\,g_e\mu_B\,g_\mu\mu_B
\frac{m_e}{m_\mu}\,n(0),
\label{eq:A}
\end{equation}
where $n(0)$, the electron density at the muon, is in SI units. In units of $a_0^{-3}$, with $a_0$ the Bohr radius, it is $n(0)=m_r^3/\pi$, where $m_r$ is the reduced mass divided by $m_e$.

\subsection{Muon polarization from the slopes of the levels}

To find $m_n$, treat the two Zeeman frequencies as independent parameters, $u=\gamma_\mu B$ and $v=\gamma_eB$. The muon parameter enters the Hamiltonian as
\begin{equation}
\frac{\partial(H/h)}{\partial u}=-I_z=-\frac{\sigma_z}{2}.
\end{equation}
Differentiate $\varepsilon_n=\langle n|H/h|n\rangle$ with respect to $u$ for a normalized eigenstate. The terms from the derivatives of the state are
\begin{equation}
\varepsilon_n\left(\langle\partial_un|n\rangle
+\langle n|\partial_un\rangle\right)
=\varepsilon_n\,\partial_u\langle n|n\rangle=0 .
\end{equation}
The derivative of the operator is left, and so
\begin{equation}
\frac{\partial\varepsilon_n}{\partial u}=-\frac{m_n}{2},
\qquad m_n=-2\frac{\partial\varepsilon_n}{\partial u}.
\label{eq:HF}
\end{equation}
This is the Hellmann--Feynman relation. It is applied within each sector of fixed $M$, where there is no degeneracy. The electron parameter $v$ must be held fixed. Differentiation with respect to the actual field $B$ would mix the electron moment into the answer.

The parallel states have $\mathbf S\cdot\mathbf I=1/4$, and their energies are
\begin{equation}
\varepsilon_{\uparrow\uparrow}=\frac A4+\frac{v-u}{2},\qquad
\varepsilon_{\downarrow\downarrow}=\frac A4-\frac{v-u}{2}.
\end{equation}
In the $M=0$ sector the diagonal elements are $-A/4\mp(u+v)/2$ and the off-diagonal element is $A/2$. Write an eigenvalue as $-A/4+\delta$. The secular equation is
\begin{equation}
\left(-\frac{u+v}{2}-\delta\right)
\left(\frac{u+v}{2}-\delta\right)-\frac{A^2}{4}=0 .
\end{equation}
The product equals $\delta^2-(u+v)^2/4$, and therefore
\begin{equation}
\varepsilon_\pm=-\frac A4\pm\frac12\sqrt{A^2+(u+v)^2}.
\label{eq:levels}
\end{equation}
The gap is at least $A$, which confirms the absence of a degeneracy in this sector.

Equation~\eqref{eq:HF} now gives $m_{\uparrow\uparrow}=1$ and $m_{\downarrow\downarrow}=-1$. For the mixed levels,
\begin{equation}
m_\pm=-2\left[\pm\frac12\frac{u+v}{\sqrt{A^2+(u+v)^2}}\right]
=\mp\frac{x}{\sqrt{1+x^2}},
\end{equation}
because $u+v=(\gamma_e+\gamma_\mu)B=Ax$. Insert the four values in Eq.~\eqref{eq:squares}:
\begin{equation}
\overline P=\frac14\left[1+1+\frac{2x^2}{1+x^2}\right]
=\frac12\,\frac{(1+x^2)+x^2}{1+x^2}
=\frac{1+2x^2}{2(1+x^2)} .
\label{eq:second}
\end{equation}
This agrees with the first derivation. Repolarization is the growth of the static muon moment in the two mixed levels. At zero field these levels are equal-weight superpositions of muon up and muon down, and contribute nothing. At high field each has a nearly definite muon direction.

\subsection{Limits, sensitivity and inversion}

The result is conveniently written as
\begin{equation}
\overline P=1-\frac{1}{2(1+x^2)} .
\end{equation}
For $x\ll1$ it becomes $\frac12(1+x^2)$, and for $x\gg1$ it becomes $1-1/(2x^2)$. At $x=1$ it is $3/4$, midway between the limits.

At fixed field $x$ is proportional to $1/A$, if the gyromagnetic ratios are unchanged. The sensitivity to the coupling is then
\begin{equation}
\frac{\partial\overline P}{\partial\ln A}
=-x\frac{d\overline P}{dx}=-\frac{x^2}{(1+x^2)^2}.
\end{equation}
With $y=x^2$, the derivative of $y/(1+y)^2$ is $(1-y)/(1+y)^3$. The sensitivity is therefore greatest at $B=B_0$, where its magnitude is $1/4$. An absolute error of 0.01 in $\overline P$ there corresponds, to first order, to an error of 4\% relative to $A$. This answers the question of where a comparison tests the coupling best, if the absolute error of the polarization is the same at all fields.

To invert the curve, multiply out $2\overline P(1+x^2)=1+2x^2$ and collect the terms in $x^2$:
\begin{equation}
x^2=\frac{2\overline P-1}{2(1-\overline P)},\qquad
\frac12\le\overline P<1 .
\end{equation}

\subsection{Numbers for muonium in vacuum}

The mass ratio $m_e/m_\mu=0.00483633$ gives $m_r=1/1.00483633=0.995187$ and $n(0)=m_r^3/\pi=0.313736\,a_0^{-3}$. The contact formula, with free-particle $g$ factors, then gives $A=4464.20$ MHz. The gyromagnetic ratios are $\gamma_e=28024.951$ MHz/T and $\gamma_\mu=135.539$ MHz/T. Hence
\begin{equation}
B_0=\frac{4464.20\ \text{MHz}}{28160.490\ \text{MHz/T}}
=0.1585\ \text{T}=1585\ \text{G}.
\end{equation}
Further relativistic, recoil and radiative corrections are not included, so the trailing digits of $A$ belong to the model and are kept only to carry the arithmetic. The unrounded model value is 0.158527 T. A value of 0.1585 T taken without further digits would correspond to $A=4463.44$ MHz, lower by $1.7\times10^{-4}$ relative to the contact result. The fourth digit of $B_0$ is thus sensitive to corrections of a few parts in $10^4$, which this model does not determine.

At $B=0.3$ T, $x=0.3/0.158527=1.892$ and $x^2=3.581$. The average is $(1+7.162)/(2\times4.581)=0.891$, and the frequency is $4464.20\sqrt{4.581}\approx9555$ MHz. Other values are:
\begin{center}
\begin{tabular}{cccc}
$B$ (T) & $x$ & $\overline P$ & $P_{\min}$\\
0 & 0 & 0.500 & 0\\
0.05 & 0.315 & 0.545 & 0.090\\
$B_0$ & 1 & 0.750 & 0.500\\
0.3 & 1.892 & 0.891 & 0.782\\
1 & 6.308 & 0.988 & 0.975
\end{tabular}
\end{center}
An average of 0.9 requires $x^2=0.8/0.2=4$, hence $B=2B_0=0.317$ T.

The oscillation period is 0.224 ns at zero field. With a rough muon lifetime of $2.2\ \mu$s, the lifetime weighting changes the zero-field average by $1.3\times10^{-10}$, which is negligible. The numerical check compares the levels, the motion and the averages with direct matrix calculations.

\subsection{What happens when the coupling is not isotropic}

The sum in Eq.~\eqref{eq:sum} also shows how the curve fails. Consider zero field and an axial coupling
\begin{equation}
\frac Hh=A_\perp\mathbf S\cdot\mathbf I
+(A_\parallel-A_\perp)S_nI_n,
\end{equation}
where $\mathbf n$ is a unit vector at angle $\theta$ to the initial muon polarization. Quantize the spins along $\mathbf n$. The two parallel states have energy $A_\parallel/4$. The antiparallel combinations, symmetric and antisymmetric, have energies $-A_\parallel/4\pm A_\perp/2$. For $A_\perp\ne0$ and $A_\parallel\ne\pm A_\perp$, the parallel pair is the sole degeneracy.

Decompose $\sigma_z=\cos\theta\,\sigma_n+\sin\theta\,\sigma_p$, with $p$ perpendicular to $\mathbf n$. In the parallel states $\sigma_n$ has the values $\pm1$. Between the two antiparallel combinations it is off-diagonal, and that part oscillates. The operator $\sigma_p$ flips the muon alone, so it connects parallel to antiparallel states, which differ in energy. The static part is therefore
\begin{equation}
\overline P(0)=\frac14\left(\cos^2\theta+\cos^2\theta\right)
=\frac{\cos^2\theta}{2}.
\label{eq:axial}
\end{equation}
At $60^\circ$ this is 0.125. The average of $\cos^2\theta$ over random orientations is $1/3$, which gives $\overline P(0)=1/6$ in place of $1/2$.

There is no contradiction with the isotropic limit. The symmetric antiparallel state differs from the parallel pair by the frequency $|A_\parallel-A_\perp|/2$. Its matrix element of $\sigma_p$ with each parallel state has squared magnitude $1/2$. Two such pairs, each counted in both orders, contribute $\frac14\times4\times\frac12\sin^2\theta=\frac12\sin^2\theta$ to the amplitude of this slow oscillation. When the anisotropy vanishes, this part becomes static and restores $1/2$. With a finite lifetime, Eq.~\eqref{eq:life} weights it by
\begin{equation}
\frac1{1+[\pi(A_\parallel-A_\perp)\tau]^2}.
\end{equation}
At zero field the coupling may be treated as isotropic if $|A_\parallel-A_\perp|\ll1/(\pi\tau)$, which is about 0.14 MHz for $\tau=2.2\ \mu$s. The smallness of the anisotropy relative to $A$ is not sufficient. If the condition fails, the full tensor should be retained.

A high field does not by itself remove the need for the tensor. For $x\gg1$ the isotropic level $\varepsilon_+$ approaches $-A/4+(u+v)/2$, which equals $\varepsilon_{\uparrow\uparrow}$ at $u=A/2$. The two levels therefore cross near $B=A/(2\gamma_\mu)$, about 16.5 T for the vacuum coupling. With the full square root kept, the condition is $A+v-u=\sqrt{A^2+(u+v)^2}$, or $2A(v-u)=4uv$, which places the crossing at $B=A(\gamma_e-\gamma_\mu)/(2\gamma_e\gamma_\mu)=16.4$ T. They differ mainly in the muon direction. An axial coupling whose axis makes an angle $\theta$ with the field contains the term $(A_\parallel-A_\perp)\sin\theta\cos\theta\,S_zI_x$, which flips the muon alone. If the axis is neither parallel nor perpendicular to the field, this term mixes the two levels at the crossing, and the average drops below the isotropic curve. For an anisotropy of 1 MHz at $45^\circ$ and $\tau=2.2\ \mu$s, the lifetime-weighted average falls from nearly 1 to about 0.54.

\subsection{What each derivation assumes}

Both derivations use the same Hamiltonian, an initially uncorrelated pair of spins, and coherent evolution. Neither covers spin exchange, relaxation, delayed formation, or hyperfine coupling to neighbouring nuclei. Both give the average for muons that have formed muonium. If a fraction $f$ does so and the rest keep polarization 1, the total average is $1-f+f\overline P$, and the inversion above must be applied to $\overline P$ after this separation.

The first derivation uses isotropy to reduce the motion to one pair of states. It needs no long-time assumption until the last step, and it yields the frequency, the minimum and the correction for a finite lifetime. It is the one to use when the time resolution or the observation window is comparable with the oscillation period.

The second derivation starts from Eq.~\eqref{eq:sum}, which still contains the oscillations, and then drops them by averaging over a long time. In return it needs only the levels, as functions of the two separate Zeeman frequencies. Its compact form, the sum of squares in Eq.~\eqref{eq:squares}, requires an unpolarized electron and the absence of static off-diagonal terms. For a polarized electron the populations $(1+m_n)/4$ must be replaced by those of the actual initial state. For an anisotropic coupling the degenerate states must be examined, as in Eq.~\eqref{eq:axial}. The closed curve is then no longer guaranteed, but Eq.~\eqref{eq:sum} remains valid for any static spin Hamiltonian of the pair with the initial state $\rho_0$.

\section*{Table of computed values}
\begin{verbatim}
Electron/muon mass ratio: 0.00483633
Electron g factor (absolute): 2.00231930
Muon g factor (absolute): 2.00233184
Reduced mass: 0.99518695 m_e
1s density at muon, formula: 0.313736 a0^-3
1s density at muon, radial grid: 0.313720 a0^-3
Contact field, quadrature (scaled): 0.212207
Contact field, formula (scaled): 0.212207
Hyperfine frequency A: 4464.20 MHz
gamma_e: 28024.951 MHz/T
gamma_mu: 135.539 MHz/T
gamma_e + gamma_mu: 28160.490 MHz/T
Computed B0: 0.158527 T = 1585.27 G
Quoted B0: 0.1585 T
A implied by quoted B0: 4463.44 MHz
Relative shift, implied minus computed A: -1.71e-04
B (T), x, average P, minimum P, frequency (MHz):
0.0000  0.0000  0.5000  0.0000  4464.2
0.0100  0.0631  0.5020  0.0040  4473.1
0.0500  0.3154  0.5452  0.0905  4681.0
0.1000  0.6308  0.6423  0.2846  5278.2
0.1585  1.0000  0.7500  0.5000  6313.3
0.3000  1.8924  0.8909  0.7817  9555.1
1.0000  6.3081  0.9877  0.9755  28512.1
Oscillation period at zero field: 0.2240 ns
Oscillation period at B0: 0.1584 ns
Target average polarization: 0.90
x for target: 2.0000
Field for target: 0.3171 T
Rough muon lifetime input: 2.2 us
Zero-field decay-average correction: 1.31e-10
Average P at B0 for electron polarization 0.1: 0.7750
Axial example A_perp: 100.0 MHz
Axial example A_parallel: 20.0 MHz
Axial zero-field average at 60 degrees: 0.1250
Axial zero-field orientation average: 0.1667
\end{verbatim}
